# Bond dimension and contraction cost of matrix product states on rings: a numerical check

```python
# Result under test: an open matrix product state (MPS) of a ring carries two
# physical cuts per bond. Exact rank D per cut generically becomes D**2, and the
# entropy doubles if the two cuts are independent (not in a topological phase
# whose nonlocal mode ties them, nor in a cat state).
# At fixed discarded weight eps the required bond m_ring may be below D**2.
# Norm contraction costs per site (scalar multiplications):
#   open MPS 2*d*m**3, exact periodic 2*d*D**5, rank-p periodic 2*d*p*D**3.
# d: local dimension, D: single-cut or periodic bond, m: open-MPS bond,
# L: number of sites, S: entropy in nats, t: hopping energy.
import numpy as np
from scipy.linalg import eigh, eigvalsh, svdvals
from scipy.optimize import minimize
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import eigsh

rng = np.random.default_rng(7)


def correlation_matrix(L, stagger, ring):
    """Half-filled free-fermion ground state; hopping t = 1."""
    H = np.diag(stagger * (-1.0) ** np.arange(L))
    i = np.arange(L - 1)
    H[i, i + 1] = H[i + 1, i] = -1.0
    if ring:
        H[0, L - 1] = H[L - 1, 0] = 1.0  # reversed sign closes the shell
    orbitals = eigh(H)[1][:, :L // 2]
    return orbitals @ orbitals.T


def occupations(C, sites):
    return np.clip(eigvalsh(C[np.ix_(sites, sites)]), 0.0, 1.0)


def entropy(occ):
    n = np.clip(occ, 1e-16, 1 - 1e-16)
    return float(-np.sum(n * np.log(n) + (1 - n) * np.log1p(-n)))


def schmidt_weights(occ, cutoff=1e-17):
    large = np.maximum(occ, 1 - occ)
    ratios = np.sort((1 - large) / large)[::-1]
    weights = np.array([np.prod(large)])
    for ratio in ratios:
        extra = weights * ratio
        weights = np.concatenate((weights, extra[extra > cutoff]))
    return np.sort(weights)[::-1]


def states_needed(weights, eps):
    good = np.flatnonzero(1 - np.cumsum(weights) <= eps)
    assert len(good) > 0
    return int(good[0] + 1)


# Gapped chain: one cut against two cuts.
L, stagger, d = 160, 0.5, 2
xi = 1 / np.arcsinh(stagger / 2)
half = np.arange(L // 2)
occ_open = occupations(correlation_matrix(L, stagger, False), half)
occ_ring = occupations(correlation_matrix(L, stagger, True), half)
S_open, S_ring = entropy(occ_open), entropy(occ_ring)
assert abs(S_ring - 2 * S_open) < 1e-5
w_open, w_ring = schmidt_weights(occ_open), schmidt_weights(occ_ring)
w_main = w_open[w_open > 1e-15]
w_product = np.sort(np.outer(w_main, w_main).ravel())[::-1]
print(f"Chain: L = {L} sites, t = 1, stagger = {stagger} t, xi = {xi:.3f} sites")
print(f"Entropy: open {S_open:.6f}, ring {S_ring:.6f} nats; ratio {S_ring/S_open:.6f}")
print(f"exp(S): open {np.exp(S_open):.4f}, ring {np.exp(S_ring):.4f} states")
print("Largest open weights:", np.array2string(w_open[:4], precision=6))
print("Largest ring weights:", np.array2string(w_ring[:4], precision=6))
for eps in (1e-4, 1e-6, 1e-8, 1e-10):
    D_cut, m_ring = states_needed(w_open, eps), states_needed(w_ring, eps)
    m_product = states_needed(w_product, eps)
    assert abs(m_ring - m_product) <= 1 + 0.02 * m_ring
    assert states_needed(w_ring, 2 * eps) <= D_cut ** 2
    alpha = np.log(m_ring) / np.log(D_cut)
    print(f"eps {eps:.0e}: D = {D_cut}, m_ring = {m_ring}, "
          f"D^2 = {D_cut**2}, alpha = {alpha:.3f}")
assert D_cut < m_ring < D_cut ** 2
cost_open, cost_square = 2 * d * m_ring ** 3, 2 * d * D_cut ** 6
cost_periodic = 2 * d * D_cut ** 5
print(f"Costs at eps {eps:.0e}, multiplications per site:")
print(f"  compressed open/folded {cost_open:.3e}, uncompressed D^2 {cost_square:.3e}")
print(f"  exact periodic {cost_periodic:.3e}, periodic per unit p {2*d*D_cut**3:.3e}")
print(f"  open/exact-periodic cost ratio {cost_open/cost_periodic:.3f}")
print(f"  low-rank break-even p = {(m_ring/D_cut)**3:.1f} (single pass)")

# Entanglement levels and the small-eps exponent for equally spaced levels.
# The model keeps whole groups of equal weight, so its alpha at finite eps differs
# slightly from the one for the smallest sufficient number of states.
safe = occ_open[(occ_open > 1e-9) & (occ_open < 1 - 1e-9)]
levels = np.sort(np.log((1 - safe) / safe))
spacings = np.diff(levels)
assert len(spacings) >= 2 and np.ptp(spacings) < 0.1 * np.mean(spacings)
print("Single-cut entanglement levels:", np.array2string(levels, precision=3))
unit = np.mean(spacings) / 2


def tower_log_count(copies, log_inverse_eps, nmax=6000):
    counts = np.zeros(nmax + 1)
    counts[0] = 1
    for part in range(1, nmax + 1, 2):
        for _ in range(copies):
            counts[part:] = counts[part:] + counts[:-part].copy()
    with np.errstate(divide="ignore"):
        logw = np.log(counts) - unit * np.arange(nmax + 1)
    suffix = np.logaddexp.accumulate(logw[::-1])[::-1]
    tail = suffix[1:] - suffix[0]
    cumulative = np.cumsum(counts)
    return [np.log(cumulative[np.flatnonzero(tail <= -x)[0]])
            for x in log_inverse_eps]


log_eps = (40, 400, 4000)
tower_alpha = np.array(tower_log_count(2, log_eps)) / tower_log_count(1, log_eps)
assert abs(tower_alpha[-1] - np.sqrt(2)) < 0.05
assert abs(tower_alpha[-1] - np.sqrt(2)) < abs(tower_alpha[0] - np.sqrt(2))
for x, a in zip(log_eps, tower_alpha):
    print(f"Equal-level model: ln(1/eps) = {x}, alpha = {a:.4f}")
print(f"Small-eps limit: sqrt(2) = {np.sqrt(2):.4f}")

# Critical entropy slopes.
critical = {}
for ring in (False, True):
    values = [entropy(occupations(correlation_matrix(n, 0, ring), np.arange(n // 2)))
              for n in (200, 800)]
    critical[ring] = (values[1] - values[0]) / np.log(4)
assert abs(critical[False] - 1 / 6) < 0.01
assert abs(critical[True] - 1 / 3) < 0.01
print(f"Critical dS/dlnL: open {critical[False]:.5f}, ring {critical[True]:.5f}")

# Natural and folded site orders on the same ring.
n_order = 80
C_order = correlation_matrix(n_order, stagger, True)
natural = np.arange(n_order)
folded = np.array([x for j in range(n_order // 2) for x in (j, n_order - 1 - j)])
order_entropy = []
for name, order in (("natural", natural), ("folded", folded)):
    position = np.argsort(order)
    ends = np.array([(position[j], position[(j + 1) % n_order])
                     for j in range(n_order)])
    longest = int(np.max(np.abs(ends[:, 0] - ends[:, 1])))
    crossings = [int(np.sum((ends[:, 0] < c) != (ends[:, 1] < c)))
                 for c in range(1, n_order)]
    maximum = max(entropy(occupations(C_order, order[:c]))
                  for c in range(1, n_order))
    order_entropy.append(maximum)
    assert set(crossings) == {2}
    assert longest == (n_order - 1 if name == "natural" else 2)
    print(f"{name} order, L = {n_order}: range {longest} sites, "
          f"cut bonds {max(crossings)}, max S {maximum:.5f} nats")
assert abs(order_entropy[0] - order_entropy[1]) < 1e-3


def mps_block(A, length):
    site = A.transpose(1, 0, 2)
    block = site
    for _ in range(length - 1):
        block = np.tensordot(block, site, axes=1)
        block = block.reshape(A.shape[1], -1, A.shape[2])
    return block


def ring_vector(A, length):
    return np.einsum("asa->s", mps_block(A, length))


# A periodic bond-two ansatz against the best possible open bond-two cut.
n_spin, field = 12, 2.0
basis = np.arange(2 ** n_spin)
bits = (basis[:, None] >> np.arange(n_spin)) & 1
rows = np.tile(basis, n_spin)
cols = np.concatenate([basis ^ ((1 << j) | (1 << ((j + 1) % n_spin)))
                       for j in range(n_spin)])
H_spin = coo_matrix((-np.ones(len(rows)), (rows, cols)),
                    shape=(len(basis), len(basis))).tocsr()
H_spin = H_spin + diags(-field * np.sum(1 - 2 * bits, axis=1))
ground = eigsh(H_spin, k=1, which="SA", v0=np.ones(len(basis)))[1][:, 0]


def infidelity(parameters):
    a, b = parameters
    A = np.array([[[1, 0], [0, a]], [[0, b], [b, 0]]], float)
    vector = ring_vector(A, n_spin)
    return 1 - np.dot(ground, vector) ** 2 / np.dot(vector, vector)


fit = minimize(infidelity, (0.3, 0.35), method="Nelder-Mead",
               options={"xatol": 1e-7, "fatol": 1e-12, "maxiter": 500})
spin_weights = svdvals(ground.reshape(64, 64)) ** 2
loss2, loss4 = np.sum(spin_weights[2:]), np.sum(spin_weights[4:])
assert fit.fun < 0.1 * loss2 and loss4 < 0.02 * loss2
print(f"Ising ring: L = {n_spin} sites, field/coupling = {field}")
print(f"  periodic D=2 infidelity {fit.fun:.3e}")
print(f"  half-cut discarded weight: m=2 {loss2:.3e}, m=4 {loss4:.3e}")


def pass_site(environments, A):
    """Carry a collection of bond-by-bond environments through one site."""
    partial = np.tensordot(environments, A, axes=([2], [1]))
    return np.tensordot(partial, A, axes=([2, 3], [1, 0]))


# Exact ranks and three independent norm evaluations.
D, n_small = 3, 8
A = rng.normal(size=(d, D, D)) / np.sqrt(d * D)
block = mps_block(A, n_small)
state = np.einsum("asa->s", block)
rank_ring = np.linalg.matrix_rank(state.reshape(16, 16), tol=1e-11)
rank_open = np.linalg.matrix_rank(block[0, :, 0].reshape(16, 16), tol=1e-11)
assert rank_ring == D ** 2 and rank_open == D
X = np.eye(D * D).reshape(D, D, D, D)
for _ in range(n_small):
    X = pass_site(X, A)
norm_periodic = np.einsum("abab->", X)
B = np.array([np.kron(matrix, np.eye(D)) for matrix in A])
first = np.array([matrix.T.ravel() for matrix in A])
last = np.array([matrix.ravel() for matrix in A])
X = (first.T @ first)[None, None]
for _ in range(n_small - 2):
    X = pass_site(X, B)
norm_open = np.einsum("sa,ab,sb->", last, X[0, 0], last)
assert np.allclose([norm_periodic, norm_open], np.dot(state, state), rtol=1e-10)
print(f"Random MPS: D = {D}, open rank {rank_open}, ring rank {rank_ring}")


class CountedNumber:
    multiplications = 0

    def __mul__(self, other):
        CountedNumber.multiplications += 1
        return self

    def __add__(self, other):
        return self


def measured_cost(lead, bond):
    number = CountedNumber()
    environment = np.empty((lead, 1, bond, bond), dtype=object)
    tensor = np.empty((d, bond, bond), dtype=object)
    environment.fill(number)
    tensor.fill(number)
    CountedNumber.multiplications = 0
    pass_site(environment, tensor)
    return CountedNumber.multiplications


for bond in (2, 3, 4):
    exact_count = measured_cost(bond ** 2, bond)
    dense_count = measured_cost(1, bond ** 2)
    rank_count = measured_cost(2, bond)
    assert exact_count == 2 * d * bond ** 5
    assert dense_count == 2 * d * bond ** 6
    assert rank_count == 2 * d * 2 * bond ** 3
    print(f"Counted multiplications D={bond}: dense {dense_count}, "
          f"periodic {exact_count}, p=2 {rank_count}")

# Low-rank periodic contraction: accuracy for short and long rings.
D_low = 8
A = rng.normal(size=(d, D_low, D_low))
transfer = sum(np.kron(matrix, matrix) for matrix in A)
eigenvalues = np.linalg.eigvals(transfer)
leading = np.max(np.abs(eigenvalues))
A /= np.sqrt(leading)
eigenvalues /= leading
magnitudes = np.sort(np.abs(eigenvalues))[::-1]
print(f"Low-rank test: D = {D_low}, transfer xi = {-1/np.log(magnitudes[1]):.3f} sites")
errors = {}
for length in (20, 100):
    exact_norm = np.sum(eigenvalues ** length).real
    for p in (1, 16):
        samples = []
        for _ in range(20):
            X = rng.normal(size=(p, 1, D_low, D_low))
            for _ in range(length // 2):
                X = pass_site(X, A)
            Q = np.linalg.qr(X.reshape(p, -1).T)[0].T
            X = Q.reshape(p, 1, D_low, D_low)
            for _ in range(length):
                X = pass_site(X, A)
            estimate = np.sum(Q * X.reshape(p, -1))
            samples.append(estimate / exact_norm - 1)
        errors[length, p] = np.sqrt(np.mean(np.square(samples)))
        print(f"  L = {length}, p = {p}: rms relative error {errors[length,p]:.3e}")
assert errors[20, 16] < errors[20, 1]
assert errors[100, 16] < errors[20, 16]
assert errors[100, 16] < 1e-5

print("success")
```

Output:

```
Chain: L = 160 sites, t = 1, stagger = 0.5 t, xi = 4.041 sites
Entropy: open 0.447373, ring 0.894746 nats; ratio 2.000000
exp(S): open 1.5642, ring 2.4467 states
Largest open weights: [8.501470e-01 1.447904e-01 4.199821e-03 7.152806e-04]
Largest ring weights: [0.72275  0.123093 0.123093 0.020964]
eps 1e-04: D = 5, m_ring = 15, D^2 = 25, alpha = 1.683
eps 1e-06: D = 8, m_ring = 38, D^2 = 64, alpha = 1.749
eps 1e-08: D = 13, m_ring = 79, D^2 = 169, alpha = 1.704
eps 1e-10: D = 21, m_ring = 151, D^2 = 441, alpha = 1.648
Costs at eps 1e-10, multiplications per site:
  compressed open/folded 1.377e+07, uncompressed D^2 3.431e+08
  exact periodic 1.634e+07, periodic per unit p 3.704e+04
  open/exact-periodic cost ratio 0.843
  low-rank break-even p = 371.8 (single pass)
Single-cut entanglement levels: [-15.931  -8.851  -1.77    5.31   12.391  19.471]
Equal-level model: ln(1/eps) = 40, alpha = 1.6855
Equal-level model: ln(1/eps) = 400, alpha = 1.4924
Equal-level model: ln(1/eps) = 4000, alpha = 1.4418
Small-eps limit: sqrt(2) = 1.4142
Critical dS/dlnL: open 0.16833, ring 0.33333
natural order, L = 80: range 79 sites, cut bonds 2, max S 0.89475 nats
folded order, L = 80: range 2 sites, cut bonds 2, max S 0.89475 nats
Ising ring: L = 12 sites, field/coupling = 2.0
  periodic D=2 infidelity 7.351e-05
  half-cut discarded weight: m=2 1.685e-02, m=4 1.254e-05
Random MPS: D = 3, open rank 3, ring rank 9
Counted multiplications D=2: dense 256, periodic 128, p=2 64
Counted multiplications D=3: dense 2916, periodic 972, p=2 216
Counted multiplications D=4: dense 16384, periodic 4096, p=2 512
Low-rank test: D = 8, transfer xi = 3.539 sites
  L = 20, p = 1: rms relative error 3.097e-01
  L = 20, p = 16: rms relative error 5.771e-04
  L = 100, p = 1: rms relative error 2.835e-06
  L = 100, p = 16: rms relative error 2.659e-13
success
```
